# Stable Tunnelling Through Thick Multichannel Barriers with the Redheffer Star Product

Three double-precision calculations of electron transmission through the same 40 nm barrier give $2.48\times10^{-18}$, $1.63\times10^{-22}$ and $1.04\times10^{61}$. The wire has three open channels, so the transmission cannot exceed 3. Yet the three formulas are algebraically equivalent. The first joins scattering matrices; the others multiply transfer matrices and extract the transmission in two different ways. What differs is which information survives rounding.

## One channel, by hand

Take one transverse channel and a layer of thickness $d$ between identical leads. The lead has wave number $k_0$ and mass $m_0$; the layer has $k$ and $m$. We choose $\operatorname{Im}k\ge0$, so that a tunnelling layer has $k=i\kappa$ with $\kappa>0$. The amplitude $c$ and the quantity $c'/m$ are continuous at each face; the latter condition conserves current when the mass changes. Define

$$q=e^{ikd},\qquad Z=\frac{ik_0}{m_0},\qquad B=\frac{ik}{m}.$$

For tunnelling, $q=e^{-\kappa d}$ is small. No growing exponential will be needed.

The layer is symmetric about its midplane, so its solutions can be taken even or odd. With $\xi$ measured from the midplane, the even solution is $\cos k\xi$. At the right face its ratio of $c'/m$ to $c$ is

$$Y_e=-\frac{k}{m}\tan\frac{kd}{2}=B\frac{q-1}{q+1},$$

because $\tan(kd/2)=-i(q-1)/(q+1)$. The odd solution $\sin k\xi$ gives

$$Y_o=\frac{k}{m}\cot\frac{kd}{2}=B\frac{q+1}{q-1}.$$

Outside the right face, let $a$ be the incoming amplitude, travelling left, and $b$ the outgoing one. Then $c=a+b$ and $c'/m_0=Z(b-a)$. Matching requires $Z(b-a)=Y(a+b)$, hence

$$s=\frac ba=\frac{Z+Y}{Z-Y}.$$

Inserting the two values of $Y$ and defining $\rho=(Z-B)/(Z+B)$, we get

$$s_e=\frac{\rho+q}{1+\rho q},\qquad s_o=\frac{\rho-q}{1-\rho q}.$$

A unit wave from the left is the sum of an even input, $\tfrac12$ on both sides, and an odd input, $\tfrac12$ on the left and $-\tfrac12$ on the right. The outgoing waves are therefore

$$r=\frac{s_e+s_o}{2}=\frac{\rho(1-q^2)}{1-\rho^2q^2},\qquad
t=\frac{s_e-s_o}{2}=\frac{(1-\rho^2)q}{1-\rho^2q^2}.$$

As $d\to0$, $q\to1$, and the layer disappears: $r=0$, $t=1$. For a thick tunnelling layer, $t\simeq(1-\rho^2)e^{-\kappa d}$.

Now put two such layers together. Imagine a lead region of zero thickness between them. It changes nothing, since $c$ and $c'/m$ pass through it unchanged, but it lets us name a right-moving amplitude $u$ and a left-moving amplitude $w$. For unit incidence from the left,

$$u=t+rw,\qquad w=ru.$$

Thus $u=t/(1-r^2)$, and the transmission amplitude of the pair is $t_{2}=tu=t^2/(1-r^2)$. The denominator sums all the internal reflections. To check that this gives a layer of thickness $2d$, calculate

$$\begin{aligned}
1-r^2&=\frac{(1-\rho^2q^2)^2-\rho^2(1-q^2)^2}{(1-\rho^2q^2)^2}\\
&=\frac{1-\rho^2-\rho^2q^4+\rho^4q^4}{(1-\rho^2q^2)^2}
=\frac{(1-\rho^2)(1-\rho^2q^4)}{(1-\rho^2q^2)^2}.
\end{aligned}$$

The terms in $q^2$ cancelled. Therefore

$$t_2=\frac{t^2}{1-r^2}=\frac{(1-\rho^2)q^2}{1-\rho^2q^4}.$$

This is the original formula with $q$ replaced by $q^2=e^{ik(2d)}$, as required. The small amplitude was built by multiplying small amplitudes, without subtracting large ones.

## What a transfer matrix forgets

Write scattering from any structure as

$$b_L=ra_L+t'a_R,\qquad b_R=ta_L+r'a_R,$$

where $a$ is incoming, $b$ is outgoing, and the primed quantities describe incidence from the right. A transfer matrix instead maps left amplitudes to right amplitudes:

$$\begin{pmatrix}b_R\\a_R\end{pmatrix}=
\begin{pmatrix}M_{11}&M_{12}\\M_{21}&M_{22}\end{pmatrix}
\begin{pmatrix}a_L\\b_L\end{pmatrix}.$$

Solving the first scattering equation for $a_R$ gives $a_R=t'^{-1}(b_L-ra_L)$. Substitution in the second gives

$$\begin{aligned}
M_{22}&=t'^{-1},& M_{21}&=-t'^{-1}r,\\
M_{12}&=r't'^{-1},& M_{11}&=t-r't'^{-1}r.
\end{aligned}$$

There are consequently two ways back to transmission:

$$t'=M_{22}^{-1},\qquad t=M_{11}-M_{12}M_{22}^{-1}M_{21}.$$

The first describes incidence from the right, the second incidence from the left. With two leads, current conservation makes their total transmissions through the open channels equal, so the two can be compared. Without a magnetic field, reciprocity says more: the flux-normalized open blocks of $t$ and $t'$ are transposes of each other. The second is a Schur complement. In one thick channel, its two terms have size about $1/|t|$, while their difference is $t$. If $\epsilon\simeq2.2\times10^{-16}$ is the double-precision spacing at unity, rounding leaves an error of order $\epsilon/|t|$ in $t$. Relative to $t$, this is $\epsilon/T$, with $T=|t|^2$.

For an 80 nm single-channel barrier, $T=5.21\times10^{-35}$. The estimated relative error of the amplitude is about $4\times10^{18}$, and squaring it gives about $2\times10^{37}$ for the relative error of $T$. The computed error is $2.2\times10^{37}$. The inverse of $M_{22}$, however, has a relative error of only $6.0\times10^{-15}$ in the same case: one large number can be inverted safely. Thickness alone does not defeat every transfer-matrix formula.

Two channels reveal the remaining difficulty. Let a model $M_{22}$ have a large growth factor $G$ along the direction $(s,c)$ and a smaller factor $g$ along $(c,-s)$, with $s^2+c^2=1$:

$$M_{22}=\begin{pmatrix}
s^2G+c^2g&sc(G-g)\\
sc(G-g)&c^2G+s^2g
\end{pmatrix}.$$

Here $s$ measures how strongly the fast mode is mixed into the first channel. Since $\det M_{22}=Gg$, the desired transmission element is

$$(M_{22}^{-1})_{11}=\frac{c^2G+s^2g}{Gg}=\frac{c^2}{g}+\frac{s^2}{G}.$$

It is governed by the *small* growth factor $g$. But the stored upper-left entry is dominated by $s^2G$, whose rounding error is about $\epsilon s^2G$. Elimination of the second row leaves

$$s^2G+c^2g-\frac{s^2c^2(G-g)^2}{c^2G+s^2g}
=\frac{Gg}{c^2G+s^2g}\simeq\frac{g}{c^2}.$$

The relative rounding error is therefore of order

$$\epsilon s^2c^2\frac Gg.$$

When it exceeds one, $g$ has been lost. Weak mixing, meaning small $s$, postpones the loss. If noise much larger than $g$ takes its place, the inverse comes out too small.

A scattering matrix stores $1/g$ and $1/G$ instead. Rounding may then erase the part $1/G$, but that part hardly contributes to the total transmission. Both representations favour their largest entries; the scattering matrix favours the transmission we want. In this model, when the mixing is strong, the weaker eigenchannel can itself be lost once its amplitude is smaller than the dominant one by a factor below about $\epsilon$.

## The layer matrix for many modes

Consider a wire of width $W$ with hard side walls. Expand

$$\psi(x,y)=\sum_{n=1}^N c_n(x)\sqrt{\frac2W}\sin\frac{n\pi y}{W}.$$

We assume coherent motion in one parabolic band and a single subband in the third direction, without a magnetic field. Within a layer, the potential may depend on $y$ but not on $x$. Projecting the Schrödinger equation onto each sine gives

$$c''=-K^2c,\qquad
K^2=\frac{2m}{\hbar^2}(E-V)-\operatorname{diag}\left(\frac{n\pi}{W}\right)^2.$$

In this equation $m$ is the full mass and $V$ is the matrix of the potential. If $V$ includes a step that equals $\Delta$ for $y<W/2$ and zero elsewhere, its matrix elements are $\Delta h_{nl}$. For $n\ne l$, the product formula for sines gives

$$h_{nl}=\frac{\sin[(n-l)\pi/2]}{(n-l)\pi}
-\frac{\sin[(n+l)\pi/2]}{(n+l)\pi},$$

while $h_{nn}=\tfrac12$. For modes 1 and 2 this is $1/\pi+1/(3\pi)=0.424$. A step over half the width therefore mixes the channels.

The matrix $K^2$ is real and symmetric, so write $K^2=Uk^2U^T$, with diagonal $k$ and $\operatorname{Im}k\ge0$. In the eigenvectors of the layer, the hand calculation applies to each component. Let $Z=iK_0/m_0$, where the diagonal matrix $K_0$ holds all lead wave numbers, including imaginary ones. Then

$$\begin{aligned}
Y_e&=U\left[\frac{ik}{m}\frac{q-1}{q+1}\right]U^T,\\
Y_o&=U\left[\frac{ik}{m}\frac{q+1}{q-1}\right]U^T.
\end{aligned}$$

For each parity, matching gives $(Z-Y)b=(Z+Y)a$. Since $Z+Y=-(Z-Y)+2Z$,

$$s=-1+2(Z-Y)^{-1}Z.$$

Averaging the two parities gives

$$r=-1+(Z-Y_e)^{-1}Z+(Z-Y_o)^{-1}Z.$$

For $t$ we must not subtract two nearly equal numerical matrices. The identity $P^{-1}-Q^{-1}=P^{-1}(Q-P)Q^{-1}$, with $P=Z-Y_e$ and $Q=Z-Y_o$, gives

$$t=(Z-Y_e)^{-1}(Y_e-Y_o)(Z-Y_o)^{-1}Z.$$

The middle difference can be evaluated algebraically:

$$\frac{q-1}{q+1}-\frac{q+1}{q-1}
=\frac{(q-1)^2-(q+1)^2}{q^2-1}
=\frac{4q}{1-q^2},$$

so that

$$Y_e-Y_o=U\left[\frac{4ikq}{m(1-q^2)}\right]U^T.$$

The small factor $q$ is now explicit. By symmetry, $r'=r$ and $t'=t$ for one layer.

These expressions need care at $k=0$ and $q^2=1$. At $k=0$, the corresponding entries tend to $Y_e=0$ and $Y_o=2/(md)$. At $q=\pm1$ with $k\ne0$, one parity ratio diverges although scattering can remain finite; cutting the layer into pieces thin enough that $kd<\pi$ for every real $k$ avoids this. The energies used below avoid both cases and the lead thresholds.

## The star product in general

Join structure 1 to structure 2 on its right. In the zero-thickness lead gap,

$$u=t_1a_L+r'_1w,\qquad w=r_2u+t'_2a_R.$$

First set $a_R=0$. Eliminating $w$ gives

$$u=(1-r'_1r_2)^{-1}t_1a_L,\qquad w=r_2u.$$

Since $b_R=t_2u$ and $b_L=r_1a_L+t'_1w$, the combined matrices for left incidence are

$$\begin{aligned}
t&=t_2(1-r'_1r_2)^{-1}t_1,\\
r&=r_1+t'_1r_2(1-r'_1r_2)^{-1}t_1.
\end{aligned}$$

Now set $a_L=0$. Then $u=r'_1w$ and $w=(1-r_2r'_1)^{-1}t'_2a_R$. The outgoing waves $b_L=t'_1w$ and $b_R=t_2u+r'_2a_R$ give

$$\begin{aligned}
t'&=t'_1(1-r_2r'_1)^{-1}t'_2,\\
r'&=r'_2+t_2r'_1(1-r_2r'_1)^{-1}t'_2.
\end{aligned}$$

These four equations are the Redheffer star product. The order of the factors matters because the matrices generally do not commute. In code, the inverses are best applied by solving linear systems.

The evanescent lead modes should be retained at the joins. They carry no net current into a distant lead, but in a zero-thickness gap they have no distance in which to decay, and they help match the wave. In the 40 nm example below, dropping them at every join between layers lowers the transmission by 1.7%.

Away from the lead thresholds, a join is singular if a nonzero $u$ satisfies $u=r'_1r_2u$. With $w=r_2u$, this is a solution with no incoming wave. Current conservation then forbids outgoing waves in the open channels, so only decaying tails remain: the joined structure has a bound state at that energy. Close to such an energy, the linear solve can be ill-conditioned. The same happens close to a lead threshold, where the two lead waves of a mode coincide, even without a bound state. An ill-conditioned solve can lose digits, though it need not spoil the total transmission. Bounded exponentials alone therefore do not guarantee accuracy.

At the two outer leads, only open channels carry current to infinity. With equal lead masses, the total transmission is

$$T=\sum_{m,n\ \text{open}}\frac{k_m}{k_n}|t_{mn}|^2.$$

For $P$ identical periods, one can join a period to itself, then join the result to itself, and so on. The thickness doubles at each join. If $P$ is not a power of two, the blocks in its binary expansion are joined together: ten periods are a block of eight and a block of two.

## A 40 nm barrier

The example has $W=25$ nm, lead mass $0.067m_e$ and barrier mass $0.090m_e$. Two kinds of 2 nm layer alternate. One is 0.20 eV high throughout; the other has an extra 0.08 eV over half the width. Ten periods give 40 nm. At $E=0.10$ eV, the first three lead modes are open, since the third threshold is 0.0808 eV and the fourth is 0.1437 eV. We retain 16 modes.

A single 4 nm period has $T=0.0973$. Its reflected and transmitted fluxes add to the incoming flux within $2.2\times10^{-16}$ for each open channel. This checks current conservation where transmission is not negligible; it does not test the barrier height or the mode coupling.

For thicker barriers, the reference is an 80-digit Taylor solution of the coupled equations, which uses neither layer eigenvectors nor the star product. Errors below are relative to this reference $T$:

| $L$ (nm) | $T$ | Star | $M_{22}^{-1}$ |
|---:|---:|---:|---:|
| 8 | $1.20\times10^{-3}$ | $2.2\times10^{-16}$ | $6.7\times10^{-16}$ |
| 24 | $4.85\times10^{-11}$ | $1.3\times10^{-15}$ | $7.9\times10^{-7}$ |
| 32 | $1.09\times10^{-14}$ | $1.8\times10^{-15}$ | $0.065$ |
| 40 | $2.48\times10^{-18}$ | $2.9\times10^{-15}$ | $1.0$ |

The Schur form fails earlier: its relative error is already 0.32 at 16 nm.

The eigenvalues of one period give amplitude decay rates from 0.524 to 2.080 nm$^{-1}$. At 40 nm the ratio of the fastest to the slowest growth is

$$e^{(2.080-0.524)\times40}\simeq1.1\times10^{27},$$

far above $1/\epsilon\simeq5\times10^{15}$. This ratio warns of danger; it does not predict the error by itself. At 24 nm it is already about $2\times10^{16}$, while $M_{22}^{-1}$ still gives six correct digits. The two-channel model shows how weak mixing can produce such a delay.

Changing the number of modes at fixed thickness separates the numerical fault from the physics. With 8 modes, the star product gives $2.474\times10^{-18}$, and the relative error of $M_{22}^{-1}$ is $1.2\times10^{-9}$. With 16 or 24 modes, that error is 1.0. Better transverse resolution has added faster exponentials and ruined the transfer calculation. The star result changes by only 0.05% between 16 and 32 modes. That truncation error, rather than the $10^{-15}$ rounding error, limits the digits worth keeping within this model.

The star product continues to much greater thickness. With 16 modes it gives $3.79\times10^{-91}$ at 200 nm and $3.62\times10^{-182}$ at 400 nm. The truncation error grows with length: 64 modes raise these values by 0.3% and 0.6%, while the decay rate below keeps its three digits. For a long periodic barrier, the slowest decaying wave dominates, so $T\propto e^{-2\kappa_{\min}L}$. The two values yield

$$\kappa_{\min}=\frac{\ln(T_{200}/T_{400})}{2\times200\ \text{nm}}
=0.524\ \text{nm}^{-1},$$

in agreement with the eigenvalue of one short period. The prefactor cancels from this ratio.

## What the number means for a device

The masses and barrier heights are rough values for GaAs leads and AlGaAs layers. The 40 nm barrier is much thicker than the few-nanometre barriers of resonant tunnelling diodes, and the half-width composition step is a device made up to mix modes. The zero-temperature conductance is

$$\frac{2e^2}{h}T=1.92\times10^{-22}\ \text{S}.$$

At 1 mV, this would mean roughly one electron in ten days. It is a severe numerical example, not a useful tunnelling current.

Whether zero temperature is a good assumption depends strongly on how cold the wire is. With the Fermi energy held at 0.10 eV, averaging $T(E)$ with the thermal weight $-\partial f/\partial E$, where $f$ is the Fermi function, changes the result by 0.7% at 4.2 K. At 77 K the average is about $6.6\times10^{-9}$, larger by a factor of about $2.7\times10^9$; the largest contribution is a resonance near 0.219 eV less than 1 meV wide, so the energy grid matters: a 0.3 meV spacing is converged to about 0.1%, while a 0.6 meV spacing can be off by up to about 3%. To the printed accuracy, all of it is carried above 0.20 eV: electrons pass over the lower parts of the barrier instead of tunnelling at 0.10 eV.

Material parameters also matter far more than rounding in the star product. Raising the whole barrier by 0.01 eV, with all else fixed, multiplies $T$ by 0.17. A rough two-band correction with a 1.8 eV gap, evaluated 0.10 eV below the barrier top, reduces the barrier mass to $0.085m_e$ and multiplies $T$ by 2.9. This uses one mass for the whole barrier. In the extra step the correction could go either way: with the same band-edge mass it would give $0.081m_e$ and a factor of 3.0, but a real increase in Al content raises the band-edge mass to roughly $0.098m_e$, which gives about $0.089m_e$ and a factor of 2.8. Finite side walls, disorder, phonons and electron interactions are not included, and this calculation does not bound their effects. The remaining calculated values are in the numerical output.

## Table of computed values

```
wire width 25.0 nm; layer thickness 2.0 nm
lead mass 0.067 m_e; barrier mass 0.090 m_e
barrier height 0.200 eV; half-width step 0.080 eV
energy 0.100 eV; modes 16; open channels 3
lead thresholds n=1..4 (eV): 0.00898 0.03592 0.08082 0.14368
coupling of modes 1,2: 0.42441; 1,16: -0.03994
one period: T = 0.097342, flux error 2.2e-16
E = 0.350 eV, L = 8 nm: T = 2.769391
L (nm) | reference T | relative errors: star, inverse M22, Schur
   8 | 1.200598e-03 | 2.2e-16, 6.7e-16, 9.9e-13
  16 | 2.249018e-07 | 2.0e-15, 3.7e-12, 3.2e-01
  24 | 4.849015e-11 | 1.3e-15, 7.9e-07, 4.9e+28
  32 | 1.090161e-14 | 1.8e-15, 6.5e-02, 4.8e+57
  40 | 2.480659e-18 | 2.9e-15, 1.0e+00, 4.2e+78
L = 40 nm: star T = 2.480659e-18
L = 40 nm: inverse M22 T = 1.628e-22, Schur T = 1.043e+61
reciprocity error 2.2e-16
T by incoming channel: 1.8341e-18 6.3680e-19 9.7588e-21
zero-temperature conductance 1.9220e-22 S
decay rates: smallest 0.523951, largest 2.080387 1/nm
mode spread at 40 nm: 1.09e+27
star T: 200 nm 3.7851e-91; 400 nm 3.6186e-182
decay rate from these two T values 0.523951 1/nm
8 modes: star T 2.473840e-18, inverse M22 error 1.2e-09
16 modes: star T 2.480659e-18, inverse M22 error 1.0e+00
24 modes: star T 2.481623e-18, inverse M22 error 1.0e+00
one channel, 80 nm: formula T 5.210649e-35
one-channel errors: star 1.2e-14, inverse M22 6.0e-15, Schur 2.2e+37
T with 32 modes / T with 16 modes: 1.000497
nonparabolic estimate: gap 1.8 eV, mass 0.0850 m_e, T factor 2.87
barrier raised by 0.010 eV: T factor 0.170
thermal average at 4.2 K / T(E): 1.0072
thermal average at 77 K: 6.58e-09; ratio to T(E) 2.7e+09
share carried above 0.20 eV at 77 K: 1.0000
```
